Why lattice-contracting functionals can narrow the monoclinic–tetragonal gap of hafnia

**Question.** Two density functionals are applied to monoclinic and tetragonal hafnia. One gives smaller cells for both phases, and it also gives a smaller energy difference between them. Does the contraction explain the smaller gap, and can the change be calculated from the volumes?

**What is compared**

All energies and volumes are per HfO₂ formula unit, for static crystals at zero temperature. The labels m and t denote the monoclinic and tetragonal phases. Let E_i(V) be the energy of phase i in a reference functional, with cell shape and atomic positions relaxed at fixed volume V. Its minimum lies at V_i. The gap and the volume difference are

G = E_t(V_t) − E_m(V_m) > 0

ΔV = V_t − V_m < 0,

since the tetragonal phase is the denser one. A second functional f gives E_i(V) + D_i(V), where D_i is its bias relative to the reference. The reference is not the true crystal and has errors of its own, so "bias" here means a difference between two approximations.

**Mechanism: a slope in energy is a pressure**

The equilibrium volume in f satisfies

dE_i/dV + dD_i/dV = 0.

The pressure of the reference crystal is −dE_i/dV. At the volume chosen by f, the reference crystal therefore has the pressure

P_i = dD_i/dV.

If the bias rises with volume, P_i is positive and f contracts the lattice. The reference crystal would need a real external pressure P_i to reach the same volume.

Consider first the simplest bias, one linear function of volume shared by both phases:

D(V) = c + PV.

The constant c cancels from the gap. What remains to be minimized is E_i + PV, whose minimum is the reference enthalpy H_i(P). Hence

G_f = H_t(P) − H_m(P).

In this case the zero-pressure gap of f is the enthalpy gap of the reference under pressure P. The larger monoclinic cell pays more PV energy, so the gap narrows. Relaxation of shape and atomic positions is included, because this bias depends on them through V alone.

**From the pressure to the gap**

Let q stand for all structural variables other than volume. At the minimum of E_i(V,q) + PV, the derivatives with respect to V and q vanish. When P changes, the shifts of V and q therefore do not contribute to the first derivative, and the explicit P does:

dH_i/dP = V_i(P)

dG_f/dP = V_t(P) − V_m(P).

To integrate this, take a bulk modulus B_i + B′P, with the same B′ for both phases. The definition of the bulk modulus gives

d ln V / dP = −1/(B_i + B′P) = −1/B_i + B′P/B_i² + …

Integration from zero pressure yields

ln(V/V_i) = −P/B_i + B′P²/(2B_i²) + …

Exponentiating, and keeping the square of the first term, gives

V = V_i [1 − P/B_i + (1 + B′)P²/(2B_i²) + …].

A second integration gives the enthalpy:

H_i = E_i(V_i) + PV_i − P²V_i/(2B_i) + (1 + B′)P³V_i/(6B_i²) + …

The difference between the phases is, to second order,

G_f = G + PΔV − (P²/2)(V_t/B_t − V_m/B_m).

The term PΔV is present even if both crystals are frozen at their reference volumes, because it is simply D(V_t) − D(V_m). The contraction enters through the quadratic term. It is thus a companion of the narrowing and not its cause: both come from the slope of the bias.

The converse experiment shows the same thing. Compress both crystals to the volumes of f, but evaluate their energies with the reference functional. Each acquires a strain energy P²V_i/(2B_i) to leading order, so the gap changes at second order in P and the term PΔV is absent.

Two limits follow. If the phases had equal volumes, a common linear bias would contract both and leave the gap unchanged to first order. If P is negative, the functional expands the lattice and the leading term widens the gap.

**The numbers for hafnia**

The following inputs are rough typical values for hafnia: V_m = 34.5 Å³, V_t = 33.0 Å³, B_m = 190 GPa, B_t = 200 GPa and B′ = 4.5. The reference gap is set to 160 meV and the bias pressure to 8 GPa. With 1 GPa Å³ = 6.24 meV, the leading term is

PΔV = 8 × (−1.50) GPa Å³ = −12.0 GPa Å³ = −74.9 meV.

At frozen volumes the gap is therefore 160.0 − 74.9 = 85.1 meV. The quadratic term is

−(8²/2)(33.0/200 − 34.5/190) GPa Å³ = +0.53 GPa Å³ = +3.3 meV.

The cubic term is −0.4 meV, which brings the series to 88.0 meV. Numerical minimization with Birch–Murnaghan energy curves gives 88.1 meV. Relaxation thus raises the gap by 3 meV here. The monoclinic phase has the larger V/B and gains more energy by contracting, which works slightly against the narrowing.

The volumes shrink by 3.79 % in the monoclinic phase and 3.61 % in the tetragonal phase. Multiplying these by the bulk moduli gives only about 7.2 GPa, below the applied 8 GPa, mainly because the crystals stiffen as they are compressed: the second-order term in the series for V carries the factor 1 + B′, and B′ = 4.5 supplies most of it. A pressure should therefore be read from the full energy curve when contractions reach several percent. Reversing the sign of P gives a gap of 238.7 meV.

**A soft internal coordinate**

The volume difference itself can change under the bias. A small model shows how. Let s = 0 be the tetragonal structure and s = 1 the unbiased monoclinic one, with

E(V,s) = (B_t/2V_t)(V − V_t − |ΔV|s²)² + G(s² − 1)².

Add PV and minimize over V at fixed s:

V = V_t + |ΔV|s² − PV_t/B_t.

Apart from terms independent of s, the energy is now

P|ΔV|s² + G(s² − 1)².

Setting its derivative with respect to s² to zero gives

s² = 1 − P|ΔV|/(2G).

Inserting this, and subtracting the result from the value G at s = 0, gives

G_f = G − P|ΔV| + P²ΔV²/(4G) = G[1 − P|ΔV|/(2G)]².

For the numbers above, s = 0.875 and the volume difference shrinks from −1.50 to −1.149 Å³. A numerical difference quotient of the gap with respect to P gives the same −1.149 Å³, as the enthalpy argument requires. The gap is 160 × 0.875⁴ ≈ 94 meV.

In this model the gap does not cross zero. It closes quadratically at P = 2G/|ΔV|, where the distorted phase merges with the symmetric one. Beyond that pressure there are no longer two phases to compare. Within the model, the linear estimate PΔV thus requires a pressure well below this limit. Below the limit, s = 0 is a maximum of the energy along s, so the model keeps the tetragonal structure only by symmetry. If a barrier separates two phases, both can be minima and their enthalpies can cross.

**When the bias also sees the structure**

A real functional need not respond to volume alone. Its bias can differ between two structures of equal volume, for instance because neighbour distances and coordination differ. To first order in the bias, the shifts of the minima do not matter, and

G_f − G = D_t(V_t) − D_m(V_m).

Let V̄ be the midpoint of the two reference volumes, so that V_t = V̄ + ΔV/2 and V_m = V̄ − ΔV/2. Then

D_t(V_t) = D_t(V̄) + D_t′(V̄)ΔV/2 + D_t″(V̄)ΔV²/8 + …

D_m(V_m) = D_m(V̄) − D_m′(V̄)ΔV/2 + D_m″(V̄)ΔV²/8 − …

Define the structural bias and the mean pressure at the midpoint:

S = D_t(V̄) − D_m(V̄)

P̄ = [D_t′(V̄) + D_m′(V̄)]/2.

Subtracting the two expansions gives

G_f − G = P̄ΔV + S + S″ΔV²/8 + P̄″ΔV³/24 + …

The first two terms are the working result. Since ΔV is negative, a contracting functional narrows the gap when

S < P̄|ΔV|,

as long as the remaining terms, and the relaxation at second order in the bias, are small.

Lattice constants cannot establish this condition. Add a constant to the bias of the tetragonal phase alone: no slope changes, so no volume changes, yet the gap shifts by the full constant. In the hafnia example, a constant of +71.9 meV would cancel the whole narrowing while both lattices stayed contracted. The statement that contraction narrows the gap is therefore conditional.

**How large can the structural part be?**

GaN offers a test with real functionals, because its zincblende and rocksalt structures differ strongly in coordination and volume. Here the gap is E(rocksalt) − E(zincblende), and the bias is that of the local-density approximation (LDA) relative to the gradient-corrected functional PBE.

The electron density was built by superposing spherical Hartree–Fock densities of neutral Ga and N atoms. The difference of the two exchange–correlation energies was then integrated numerically over the crystal at five volumes. Rough lattice constants of 4.50 Å for zincblende and 4.25 Å for rocksalt set the end volumes, 22.78 and 19.19 Å³ per formula unit.

If the self-consistent reference density were used, this procedure would give the first-order energy change. The superposition leaves out charge transfer and bond formation. Its results show how the bias divides into two parts, and they are not a prediction of the GaN phase energies.

At the midpoint volume, finite differences give bias pressures of 13.31 GPa in zincblende and 12.13 GPa in rocksalt. LDA contracts both structures relative to PBE, with pressures that agree within about 10 %. The two parts of the gap change are

P̄ΔV = −285.1 meV

S = +215.7 meV.

Their sum is −69.4 meV, and the direct difference of the biases at the two end volumes is −69.9 meV. The decomposition works well for this first-order change at fixed volumes, but the pressure term alone would overstate that narrowing by a factor of about four. Volume relaxation is not included. For bulk moduli near 200 GPa it is roughly 50 meV in each structure and largely cancels in the gap. Nearly equal bias pressures in two phases are thus no evidence that S is small.

At equal volume, rocksalt has six neighbours at a longer distance and zincblende has four at a shorter one. The calculation gives the size of S for superposed neutral atoms in these two structures. Charge transfer would change the value, and the calculation does not show which features of the density produce it. Hafnia also changes coordination between its phases, so S has to be calculated there too. The GaN value cannot be transferred.

**Separating the two parts in practice**

Let V_m^f and V_t^f be the equilibrium volumes in f. The pressures P_m and P_t follow from the slopes of the reference energy curves at these volumes. If the bias is a common smooth function of volume, the trapezoidal rule gives

G_f ≈ E_t(V_t^f) − E_m(V_m^f) + ½(P_t + P_m)(V_t^f − V_m^f).

Suppose the calculated gap differs from this estimate. Expanding about the midpoint of the two volumes of f, the slope terms cancel, and the mismatch is S at that midpoint plus terms of second and higher order in the volume difference. This step does not require a small bias.

A bias with curvature shows how the estimate behaves. In the GaN calculation the mean bias pressure grows on compression with −d ln P/d ln V = 1.78. Give hafnia a common bias whose slope is

P(V) = (8 GPa) exp[−1.78(V − V̄)/V̄], V̄ = 33.75 Å³.

The exponent serves here as a trial value and is not a computed property of hafnia. Minimization gives a gap of 83.0 meV, and the estimate from volumes and pressures also gives 83.0 meV. The pressures read from the two phases are 8.25 GPa for m and 8.92 GPa for t. They differ although the bias function is common, because the phases sit at different volumes. Unequal pressures alone therefore do not prove a structural bias.

The gap lies 5 meV below that of the linear bias. The denser tetragonal phase now feels the larger pressure, so its relaxation energy, P_t²V_t/(2B_t) to leading order, grows relative to that of the monoclinic phase.

**What this means for real hafnia**

The inputs describe undoped bulk hafnia, and a volume change of a few percent is a realistic rough size for the difference between LDA and PBE. The computed 88 meV is nevertheless a model value, because S was set to zero. Ferroelectric hafnia capacitors can use films about 10 nm thick, doped or alloyed with zirconia, in which the ferroelectric phase is a polar orthorhombic one. That phase needs its own volume difference and its own S.

Four of the omitted effects listed here shift the gap by roughly 10 to 40 meV, which is not negligible beside the 72 meV from the bias. The fifth, an electric field, matters much less for these two nonpolar phases. A polar phase couples linearly to the field, and for a rough polarization of 0.2 to 0.5 C/m² at 2 MV/cm that term is about 8 to 21 meV. The estimates below use rough inputs and are separate sizes, not terms to be added:

- Vibrations at 300 K, in a Debye model with a Debye temperature of 500 K and a Grüneisen parameter of 1.5, push outward with about 1.8 GPa. If the vibrational free energy were the same function of volume in both phases, this would act as a negative bias pressure and raise the gap by about 17 meV. A vibrational difference between the phases at equal volume is left out of this item.
- If the entropy difference is taken as independent of temperature, a transition near 2000 K with a static gap of 160 meV implies a value of 0.080 meV/K. At 300 K this lowers the free-energy gap by 24 meV.
- A tensile in-plane film stress of 2 GPa has a mean tension of 1.33 GPa, which by itself raises the gap by 12.5 meV. The shear part of the stress is left out. It depends on the orientation of the film and can be of similar size.
- In spherical grains of 10 nm diameter, a surface-energy difference of 0.3 J/m² amounts to 38 meV. It lowers the gap if the tetragonal surface is the cheaper one.
- A field of 2 MV/cm with a permittivity difference of 20 contributes about 0.75 meV for these nonpolar phases.

The bulk transition temperature shows what the functional's bias can do to a prediction. With the entropy difference held at 0.080 meV/K, narrowing the gap from 160 to 88.1 meV moves the estimate from 2000 K to about 1100 K. Real entropies depend on volume and temperature, so this measures sensitivity and does not predict the transition.

The contraction can therefore be turned into a pressure, and the pressure into one part of the gap change. Whether that part explains the calculated narrowing is decided by comparing the two phases at equal volume, with both functionals.
